# When Neutralization Drops Out of Acid and Quencher Diffusion in Resist

## Result

During the post-exposure bake of a chemically amplified resist, photogenerated acid diffuses and is neutralized by a base, the quencher. Let $A(\mathbf r,t)$ and $B(\mathbf r,t)$ be their number concentrations and $R$ the number of neutralizations per volume and time:

$$\frac{\partial A}{\partial t}=D_A\nabla^2A-R,\qquad \frac{\partial B}{\partial t}=D_B\nabla^2B-R. \tag{1}$$

**Assumptions.** The diffusivities are positive constants. Each event removes one acid and one base, and nothing else creates or removes either. No molecules cross the boundary, so the normal derivatives of $A$ and $B$ vanish there. The rate $R$ may depend on $A$, $B$, position and time in any way that leaves (1) with a smooth solution and removes no species where it is absent, so that $A,B\ge0$.

**Theorem.** Let $u=A-B$.

(a) If $D_A=D_B=D$, then for every such $R$

$$\frac{\partial u}{\partial t}=D\nabla^2u , \tag{2}$$

and the initial profile of $u$ fixes $u$ at all later times.

(b) If $D_A\neq D_B$, the present profile of $u$ does not determine $\partial u/\partial t$. Moreover, two rate laws acting on the same initial $A$ and $B$ can give different $u$.

These are statements about mean concentrations in a continuum. Part (a) settles the difference, not $A$ and $B$ separately.

## Equal diffusivities

**Lemma 1.** Among the combinations $\alpha A+\beta B$ with constant coefficients, only multiples of $A-B$ are free of an arbitrary rate $R$.

*Proof.* Multiply the equations (1) by $\alpha$ and $\beta$ and add. The rate enters as $-(\alpha+\beta)R$, which vanishes for arbitrary $R$ only if $\beta=-\alpha$. ∎

**Proof of (a).** Subtract the second equation of (1) from the first:

$$\frac{\partial u}{\partial t}=D_A\nabla^2A-D_B\nabla^2B-R+R=D_A\nabla^2A-D_B\nabla^2B. \tag{3}$$

With both diffusivities equal to $D$, the right side is $D\nabla^2(A-B)=D\nabla^2u$. The normal derivative of $u$ vanishes at the boundary because those of $A$ and $B$ do.

For uniqueness, let $v$ be the difference of two solutions of (2) with the same initial profile. Multiply $\partial v/\partial t=D\nabla^2v$ by $v$ and integrate over the resist. Integration by parts leaves no boundary term, so

$$\frac{d}{dt}\int\frac{v^2}{2}\,dV=-D\int|\nabla v|^2\,dV\le0 .$$

The integral on the left starts at zero and cannot be negative, so $v=0$ throughout. ∎

**Remark: what remains of the chemistry.** Since $A=u+B$ and $B\ge0$,

$$A\ge\max(u,0),\qquad A-\max(u,0)=\min(A,B). \tag{4}$$

The rate law decides how much acid and base coexist. If neutralization is so fast that they cannot coexist, $A=\max(u,0)$ and $B=\max(-u,0)$.

**Remark: one-to-one is needed.** If one acid consumes two bases, the second rate in (1) becomes $2R$. Then $A-B$ has the source $-R+2R=R$, while in $2A-B$ the terms $-2R+2R$ cancel. With equal diffusivities it is $2A-B$ that obeys the diffusion equation.

## A grating

Let $x$ be measured from the centre of a bright line, let $P$ be the pitch and $\kappa=2\pi/P$. Take

$$A(x,0)=a(1+m\cos\kappa x),\qquad B(x,0)=b,\qquad 0<m\le1 .$$

Initially $u=a-b+am\cos\kappa x$. The constant part has no second derivative and stays. For the rest, try $f(t)\cos\kappa x$. Since $(\cos\kappa x)''=-\kappa^2\cos\kappa x$, equation (2) requires $f'=-D\kappa^2f$ with $f(0)=am$. Hence

$$u(x,t)=a-b+am\,e^{-D\kappa^2t}\cos\kappa x. \tag{5}$$

Acid and base balance at the neutral line $x_0$, where $u=0$:

$$\cos\kappa x_0=-\frac{a-b}{am}\,e^{D\kappa^2t}. \tag{6}$$

For $a>b$ the cosine grows more negative, so the line moves towards the dark centre at $P/2$. For $a<b$ it moves towards the bright centre, and for $a=b$ it stays at $P/4$. If $0<|a-b|<am$, it disappears when the right side of (6) reaches magnitude one:

$$t_*=\frac{1}{D\kappa^2}\ln\frac{am}{|a-b|}. \tag{7}$$

The neutral line is not by itself the printed edge, which also depends on the acid-catalysed reaction accumulated during the bake and on development.

**Numbers.** Take $P=80$ nm, $a=0.040$ nm⁻³ (0.066 mol/L), $m=0.8$, $b=0.030$ nm⁻³ (0.050 mol/L), $D=1$ nm²/s and a bake of 60 s. Then

$$\kappa=\frac{2\pi}{80}=0.0785\ \text{nm}^{-1},\qquad D\kappa^2t=0.370,\qquad e^{-0.370}=0.691 .$$

The amplitude of $u$ falls from $0.040\times0.8=0.0320$ to $0.0320\times0.691=0.0221$ nm⁻³. Initially $\cos\kappa x_0=-0.010/0.032=-0.3125$, so $x_0=24.05$ nm. At the end $\cos\kappa x_0=-0.3125/0.691=-0.452$, so $x_0=25.98$ nm. The line would vanish after $t_*=188.6$ s.

**Test with four rate laws.** The two equations (1) were integrated separately on cells of width $h=0.5$ nm. With $k=10$ nm³/s, concentrations in nm⁻³, $x$ in nm and $t$ in s, the rates were:

- second order, $kAB$;
- saturating, $kAB/(1+A/0.01)$;
- third order, $500\,A^2B$;
- patchy and fading, $kAB\,(1+0.9\sin0.3x)\,e^{-t/20}$.

The mean acid left after the bake ranged from 0.0134 to 0.0157 nm⁻³, so the chemistry did differ. Yet in every case the largest deviation of $A-B$ from (5) was $3.3\times10^{-5}$ of the initial amplitude.

This common deviation comes from the cells. On them, $\kappa^2$ is replaced by $(4/h^2)\sin^2(\kappa h/2)\approx\kappa^2(1-\kappa^2h^2/12)$. The exponent is then too small by the fraction $1.3\times10^{-4}$, which changes the final amplitude by $1.3\times10^{-4}\times0.370\times0.691=3.3\times10^{-5}$ of the initial one.

For the second-order law, 0.0035 nm⁻³ of acid remains at the neutral line, together with as much base. This is the largest coexisting concentration $\min(A,B)$. It falls to 0.0007 and 0.00016 nm⁻³ as $k$ rises to $10^3$ and $10^5$ nm³/s, in accord with the fast limit of (4), but only as $k^{-1/3}$. Acid and base overlap in a zone whose width scales as $(D/ks)^{1/3}$, with $s$ the slope of $u$ at the line. This length is 0.86 and 0.19 nm for these two values of $k$. Cells of 0.05 nm resolve this zone. The centres of the 0.5 nm cells miss the peak and show only 0.0033, 0.0006 and 0.00004 nm⁻³.

With two bases per acid, $2A-B$ passed the corresponding test, while $A-B$ missed (5) by 0.47 of the initial amplitude.

## Unequal diffusivities

**Lemma 2.** For any constant $D_A$ and $D_B$,

$$\frac{\partial u}{\partial t}=D_A\nabla^2u+(D_A-D_B)\nabla^2B. \tag{8}$$

*Proof.* Insert $A=u+B$ into (3), which holds for any diffusivities, and collect the terms in $B$. ∎

**Proof of (b).** Choose a smooth $w\ge0$ with vanishing normal derivative at the boundary and $\nabla^2w\ne0$ somewhere. The states $(A,B)$ and $(A+w,B+w)$ have the same $u$. By (8) their rates of change of $u$ differ by

$$(D_A-D_B)\nabla^2w , \tag{9}$$

which is not zero everywhere. One profile of $u$ therefore has two different rates of change, and no rule using $u$ alone can supply both.

For the second claim, differentiate (3) in time and insert (1):

$$\begin{aligned}
\frac{\partial^2u}{\partial t^2}
&=D_A\nabla^2(D_A\nabla^2A-R)-D_B\nabla^2(D_B\nabla^2B-R)\\
&=D_A^2\nabla^4A-D_B^2\nabla^4B-(D_A-D_B)\nabla^2R .
\end{aligned}$$

At $t=0$ the first two terms are fixed by the initial profiles. Two laws with different $\nabla^2R$ there give $u$ different second time derivatives, and so different later profiles. ∎

**Test of (9).** Let $D_A=1$ and $D_B=0.2$ nm²/s, and add $w=w_0(1+\cos\kappa x)$ with $w_0=0.01$ nm⁻³ to both species of the grating. The cosine amplitude of $u$ should change its rate by

$$-(D_A-D_B)\kappa^2w_0=-4.93\times10^{-5}\ \text{nm}^{-3}\,\text{s}^{-1}.$$

Integration over the first 0.01 s with $R=kAB$ gave $-4.90\times10^{-5}$, smaller by 0.6%. Neutralization accounts for this. The addition raises $AB$ by $(A+B+w)w$, whose cosine amplitude is $0.01\times(0.080+0.042)=1.22\times10^{-3}$ nm⁻⁶. With $k=10$ nm³/s, the added base amplitude of 0.01 nm⁻³ decays at 0.0122 nm⁻³ s⁻¹. Averaged over 0.01 s, the loss is $0.005\times0.0122=6.1\times10^{-5}$ nm⁻³, or 0.6% of 0.01 nm⁻³.

**How the rate law enters.** Define the first cosine amplitude of a profile $f$ over half a period, $L=P/2$, by

$$f_1=\frac2L\int_0^Lf\cos\kappa x\,dx .$$

Two integrations by parts give $(f'')_1=-\kappa^2f_1$. The boundary terms vanish because $f'$ and $\sin\kappa x$ are zero at both ends. The projection of (8) is therefore

$$\frac{du_1}{dt}+D_A\kappa^2u_1=-(D_A-D_B)\kappa^2B_1 .$$

Multiply by $e^{D_A\kappa^2t}$. The left side becomes the derivative of $e^{D_A\kappa^2t}u_1$, and integration from 0 to $t$ yields

$$u_1(t)=u_1(0)e^{-D_A\kappa^2t}-(D_A-D_B)\kappa^2\int_0^te^{-D_A\kappa^2(t-t')}B_1(t')\,dt'. \tag{10}$$

Without neutralization the uniform base stays uniform. Then $\nabla^2B=0$ in (8), and $u$ obeys (5) with $D=D_A$ although the diffusivities differ. This is a special profile, not a closure. Neutralization removes base mainly where acid is plentiful and makes $B_1$ negative. For $D_A>D_B$, a negative $B_1$ makes the last term of (10) positive, so the amplitude decays less.

With $R=kAB$ and $k=10$ nm³/s, $B_1$ is $-0.0073$ nm⁻³ after 60 s. The simulated amplitude and formula (10), evaluated with the simulated $B_1$, both give $u_1=0.0242$ nm⁻³, against 0.0221 nm⁻³ without neutralization.

## Instantaneous neutralization

Suppose that neutralization becomes so fast that $AB=0$ everywhere in the limit. The profile of $u$ then determines both species, $A=\max(u,0)$ and $B=\max(-u,0)$, and (3) becomes

$$\frac{\partial u}{\partial t}=\nabla^2\varphi(u),\qquad
\varphi(u)=\begin{cases}D_Au,&u>0,\\ D_Bu,&u\le0.\end{cases} \tag{11}$$

This derivation is formal, since it assumes that the limit exists. It does not contradict (b): adding $w$ to both species would make them coexist, which the limit forbids. Equation (11) is closed, but for $D_A\ne D_B$ it is not linear, because $\varphi(-u)\ne-\varphi(u)$ for $u\neq0$. For equal diffusivities $\varphi(u)=Du$, and (2) returns.

The table holds $D_A=1$ and $D_B=0.2$ nm²/s fixed and varies $k$ in $R=kAB$. The last column is the largest difference from the solution of (11), relative to the initial amplitude.

| $k$ (nm³/s) | neutral line (nm) | $u_1$ (nm⁻³) | difference |
|---|---|---|---|
| 0 | 25.98 | 0.0221 | 0.24 |
| 10 | 27.20 | 0.0242 | 0.14 |
| $10^3$ | 28.84 | 0.0242 | 0.035 |
| $10^5$ | 29.22 | 0.0242 | 0.004 |

With both diffusivities equal to 1 nm²/s, every row would have the line at 25.98 nm. Here it moves by more than 3 nm, and the profiles approach the solution of (11), whose line lies at 29.32 nm. The table was computed on cells of 0.5 nm. Refining them to 0.04 nm moves the lines by no more than 0.01 nm, but raises the last two differences to 0.039 and 0.009, still rising slightly, so the approach is slower than the table suggests.

The last two rows illustrate the mathematical limit and are not resist conditions. For molecules with these diffusivities and a capture distance $\rho$ of 1 nm, the steady diffusion-limited rate constant is $4\pi(D_A+D_B)\rho\approx15$ nm³/s. It is approached from above during the bake. Mean concentrations also lose their meaning in so narrow a zone. For equal diffusivities and $k=10^3$ nm³/s, the overlap $\min(A,B)$ has a full width at half maximum of about 1 nm, while the molecules at the line are about 9 nm apart. Even at $k=10$ nm³/s this width is 5.6 nm and the spacing about 5 nm, so mean concentrations describe the zone only roughly.

The first amplitude does not explain the movement. The mean of $u$ stays at $a-b=0.010$ nm⁻³, since (3) integrates to zero. With $u_1=0.0242$ nm⁻³, the mean and first cosine alone would put the line where $\cos\kappa x=-0.010/0.0242=-0.41$, at about 25.4 nm. The displacement to 27.20 nm and beyond is therefore due to the higher cosine components, which are absent from (5).

## Noise carried by the difference

Linearity has a further use when the diffusivities are equal. Let the molecules start at independent random places with mean densities $A(x,0)$ and $B(x,0)$. In a film thick compared with the diffusion length $\sqrt{2Dt}=10.95$ nm, (2) spreads each molecule's contribution to $u$, positive for acid and negative for base, into

$$G(\mathbf r)=(4\pi Dt)^{-3/2}e^{-r^2/4Dt}.$$

For independent placement, the number in a small volume has a variance equal to its mean. Variances add with squared weights, so the signs drop out and the variance of $u$ is the integral of $[A(x',0)+B(x',0)]\,G^2$. Now

$$\int G^2\,dV=\frac{(2\pi Dt)^{3/2}}{(4\pi Dt)^3}=(8\pi Dt)^{-3/2},$$

and $G^2$ is a Gaussian of variance $Dt$ along $x$, which multiplies the cosine by $e^{-\kappa^2Dt/2}$. Hence

$$\sigma_u^2=\frac{a+b+am\cos(\kappa x)\,e^{-\kappa^2Dt/2}}{(8\pi Dt)^{3/2}}. \tag{12}$$

At the final neutral line this gives $\sigma_u=1.0\times10^{-3}$ nm⁻³. The slope of (5) there has magnitude $am\kappa e^{-D\kappa^2t}\sin\kappa x_0=1.55\times10^{-3}$ nm⁻⁴, so to leading order the line scatters locally by $\sigma_u$ divided by the slope, 0.64 nm.

A sample of 400 random placements gave $\sigma_u=0.91\times10^{-3}$ nm⁻³, 8% below (12). The standard error of such an estimate is about $1/\sqrt{2\times399}=3.5\%$, so the gap is 2.4 standard errors. The sample supports (12) to roughly ten per cent and no better. Formula (12) holds in the interior of the film. At a surface without flux the variance doubles and the scatter is 0.91 nm. The formula covers initial placement, not the randomness of later jumps and reactions, and that part need not be smaller: at the 0.007 nm⁻³ left on the line, a cube of side 10.95 nm holds only about nine molecules.

## The model beside a real resist

The example is set in the regime of 193 nm immersion lithography, with a bake at 110 °C. Its concentrations, diffusivity and rate constant are round, rough values, and real resists differ widely. The assumption most directly at risk is equal diffusivity, since acid and quencher are different molecules. Slowing the base to 0.2 nm²/s at fixed $k=10$ nm³/s moves the neutral line by $+1.22$ nm, where plus means towards the dark centre. The other estimates keep the two diffusivities equal:

- Acid loss at $10^{-3}$ s⁻¹ adds a sink proportional to $A$, not to $u$, so (2) no longer closes and the rate law matters. The line moves by $-0.30$ nm at $k=10$ nm³/s, but by $-1.17$ nm without neutralization.
- A common diffusivity falling from 1.5 nm²/s at the bright centre to 0.5 nm²/s at the dark centre moves it by $+0.95$ nm. This assumes the flux $-D\nabla c$ for both species, so that $\partial u/\partial t=\nabla\cdot(D\nabla u)$, still closed and linear if $D(x)$ is prescribed. The size depends on that assumption: the form $\nabla^2(Du)$ gives $+2.25$ nm for the same $D(x)$. If the acid itself changes $D$ by altering the polymer, the chemistry enters again.
- A bake 1 K too hot, with a rough activation energy of 1 eV, raises $D$ by 8% and moves the line by $+0.20$ nm.

For these numbers, unequal mobility, a changing polymer and random placement each matter at the scale of half a nanometre to one nanometre or more. The final line position of 25.98 nm is therefore a property of the model, not a prediction to that precision. The numerical output lists the values obtained on cells of 0.5 nm.

## Calculated quantities

```
pitch 80 nm, bake time 60 s, bake T 383.15 K
mean acid a 0.040 nm^-3 = 0.0664 mol/L
base b 0.030 nm^-3 = 0.0498 mol/L, modulation m 0.8
D 1.0 nm^2/s, neutralization constant 10 nm^3/s
wavenumber q 0.07854 nm^-1
diffusion length sqrt(2Dt) 10.95 nm
exponent D q^2 t 0.3701, decay factor 0.6907
amplitude of u: start 0.0320, end 0.02210 nm^-3
neutral line: start 24.05, end 25.98 nm
neutral line from simulation 25.98 nm
neutral line vanishes at 188.6 s
Equal D: error of u / initial amplitude; mean acid left
  second order: 3.3e-05; 0.01339 nm^-3
  saturating: 3.3e-05; 0.01386 nm^-3
  third order: 3.3e-05; 0.01446 nm^-3
  patchy, fading: 3.3e-05; 0.01574 nm^-3
acid at neutral line, second order 0.00349 nm^-3
largest A - max(u,0) for k = 10, 1e3, 1e5 nm^3/s:
  0.00332, 0.00057, 0.00004 nm^-3
two bases per acid: error of A-B formula / amplitude 0.469
Slow base: D_A 1.0, D_B 0.2 nm^2/s
same u, added w0 0.01 nm^-3: change of du1/dt
  simulated -4.904e-05, formula -4.935e-05 nm^-3/s
base cosine amplitude at end -0.00729 nm^-3
u cosine amplitude: simulated 0.02423, formula 0.02423 nm^-3
k (nm^3/s): neutral line; u amplitude; distance to instant limit
  0: 25.98 nm; 0.02210 nm^-3; 2.4e-01
  10: 27.20 nm; 0.02423 nm^-3; 1.4e-01
  1000: 28.84 nm; 0.02417 nm^-3; 3.5e-02
  100000: 29.22 nm; 0.02417 nm^-3; 4.0e-03
Neglected effects on the neutral line
slower base: +1.22 nm
acid loss 1e-03 s^-1: -0.30 nm
common D from 0.5 to 1.5 nm^2/s: +0.95 nm
1 K hotter, 1.0 eV: D x 1.082, +0.20 nm
noise of u: formula 9.95e-04, sampled 9.12e-04 nm^-3
slope of u at line 1.55e-03 nm^-4, line spread 0.64 nm
```
